# Silylene stabilization energy from successive Si–H dissociation energies

**Data for the question.** The enthalpies for removing one hydrogen atom from silane and from the silyl radical are

$$
D_1=D(\mathrm{H_3Si{-}H})=384\ \text{kJ/mol},\qquad
D_2=D(\mathrm{H_2Si{-}H})=288\ \text{kJ/mol}.
$$

All species are gases at 298.15 K in their electronic ground states; for silylene, $\mathrm{SiH_2}$, this is a singlet. Each $D$ is positive when heat is absorbed. Further data are given in the parts that need them.

### Part (a)

*Write the two dissociation reactions. Define the silylene stabilization energy in Walsh's sense and evaluate it.*

**Answer.** The reactions are

$$
\mathrm{SiH_4\to SiH_3+H},\qquad \Delta H=D_1,
$$

$$
\mathrm{SiH_3\to SiH_2+H},\qquad \Delta H=D_2 .
$$

The "dissociation energy of $\mathrm{SiH_3}$" here means the loss of one hydrogen atom, not the separation of the radical into four atoms.

Walsh's divalent state stabilization energy, written $S$ below, is the first dissociation enthalpy minus the second:

$$
S=D_1-D_2=(384-288)\ \text{kJ/mol}=96\ \text{kJ/mol}.
$$

Since 1 kcal is 4.184 kJ, this is $96/4.184=22.9$ kcal/mol.

The sign follows from the order of subtraction. If the second hydrogen is easier to remove than the first, $D_2<D_1$ and $S>0$. If both cost the same, $S=0$. If the second is harder to remove, $S<0$, and the divalent species is destabilized relative to this reference.

### Part (b)

*What is the silylene stabilized against? Find the enthalpy of $2\,\mathrm{SiH_3\to SiH_4+SiH_2}$ and relate it to $S$.*

**Answer.** The reference is a hypothetical silylene whose formation from $\mathrm{SiH_3}$ would cost as much as the first dissociation. Removing two hydrogens would then require

$$
2D_1=2\times384=768\ \text{kJ/mol}.
$$

The actual requirement is

$$
D_1+D_2=384+288=672\ \text{kJ/mol}.
$$

The real products, $\mathrm{SiH_2+2H}$, therefore lie $768-672=96$ kJ/mol below the reference. The hydrogen atoms are the same in both cases, so the whole difference is assigned to $\mathrm{SiH_2}$. This assignment is a convention: the 96 kJ/mol is not the energy of an additional bond.

A reaction between real species gives the same number. Reverse the first dissociation, which changes the sign of its enthalpy, and add the second:

$$
\mathrm{SiH_3+H\to SiH_4},\qquad \Delta H=-D_1,
$$

$$
\mathrm{SiH_3\to SiH_2+H},\qquad \Delta H=+D_2.
$$

One H atom appears on each side of the sum and cancels, leaving

$$
2\,\mathrm{SiH_3\to SiH_4+SiH_2},\qquad
\Delta H=D_2-D_1=-S=-96\ \text{kJ/mol}.
$$

A positive stabilization energy thus means that disproportionation of two silyl radicals releases heat. The enthalpy alone does not give the rate of this reaction.

### Part (c)

*The enthalpy of $\mathrm{SiH_3}$ is revised upward by 4 kJ/mol, while those of $\mathrm{SiH_4}$, $\mathrm{SiH_2}$ and H are held fixed. Find the new $S$ and explain the size of the change.*

**Answer.** Write each dissociation enthalpy as products minus reactant:

$$
D_1=H(\mathrm{SiH_3})+H(\mathrm H)-H(\mathrm{SiH_4}),
$$

$$
D_2=H(\mathrm{SiH_2})+H(\mathrm H)-H(\mathrm{SiH_3}).
$$

On subtraction, $H(\mathrm H)$ cancels and the two terms in $H(\mathrm{SiH_3})$ add:

$$
S=2H(\mathrm{SiH_3})-H(\mathrm{SiH_4})-H(\mathrm{SiH_2}).
$$

The radical is a product of the first reaction and the reactant of the second. Its revision raises $D_1$ to 388 kJ/mol and lowers $D_2$ to 284 kJ/mol, so

$$
S=388-284=104\ \text{kJ/mol}.
$$

The change is $2\times4=8$ kJ/mol. The sum $388+284=672$ kJ/mol is unchanged, because the radical is an intermediate between fixed end points. An error in the radical's enthalpy therefore counts twice in $S$ and cancels in the total cost of removing both hydrogens.

### Part (d)

*A quantum-chemical calculation gives the following enthalpies at 298.15 K:*

- *$\mathrm{SiH_4\to SiH_3+H}$: 366.3 kJ/mol;*
- *$\mathrm{SiH_3\to SiH_2(singlet)+H}$: 276.3 kJ/mol;*
- *$\mathrm{SiH_3\to SiH_2(triplet)+H}$: 359.7 kJ/mol.*

*Geometries and harmonic vibrations are from Hartree–Fock theory with the 6-31G\* basis. Electronic energies are from CCSD(T), coupled-cluster theory with single, double and perturbative triple excitations, with the silicon core electrons left uncorrelated. The basis is cc-pVTZ on Si and cc-pVDZ on H. Evaluate $D_1-D_2$ for each silylene state. What do the results say about the origin of the stabilization?*

**Answer.** For the singlet,

$$
S=366.3-276.3\approx90\ \text{kJ/mol}.
$$

For the triplet, the same difference is

$$
S_{\mathrm T}=366.3-359.7\approx7\ \text{kJ/mol}.
$$

To connect them, add and subtract the dissociation enthalpy to the triplet, $D_2^{\mathrm T}$:

$$
S=D_1-D_2=(D_1-D_2^{\mathrm T})+(D_2^{\mathrm T}-D_2)
=S_{\mathrm T}+\Delta H_{\mathrm{ST}} .
$$

Both second dissociations start from $\mathrm{SiH_3}$ and release H, so their difference is the singlet–triplet separation:

$$
\Delta H_{\mathrm{ST}}=359.7-276.3=83.4\ \text{kJ/mol}.
$$

In this calculation, most of the stabilization disappears when silylene is formed as a triplet. Forming the triplet costs nearly as much as the first dissociation. The stabilization belongs mainly to the singlet, in which the two nonbonding electrons largely share one orbital.

The separation is not a pure pairing energy. The triplet has one of these electrons in a different orbital, and its geometry also changes: the calculated H–Si–H angle is 93.3° in the singlet and 118.0° in the triplet. Nor is $S$ equal to the separation in general; the two agree only when $S_{\mathrm T}=0$.

The silicon s character of the orbitals gives limited further evidence. In the Hartree–Fock calculation, a Löwdin analysis, which divides an orbital among orthogonalized basis functions, assigns 25 % Si s character to the highest occupied orbital of singlet $\mathrm{SiH_2}$. The corresponding figure for the highest majority-spin orbital of $\mathrm{SiH_3}$, from an unrestricted calculation, is 7 %. The first orbital is richer in s, but it is not a localized lone pair. Occupied orbitals of the same spin can be mixed among themselves without changing the Hartree–Fock wavefunction, and the s share changes with the mixing. The 25 % and the 7 % are therefore not unique measures of s character, and comparing them does not by itself explain the stabilization.

### Part (e)

*Without vibrational and thermal terms, the same basis and geometries give $S_{\mathrm{el}}=26.9$ kJ/mol in Hartree–Fock theory, unrestricted for $\mathrm{SiH_3}$, and 90.8 kJ/mol in CCSD(T). Suggest why the difference is large.*

**Answer.** Electron correlation, as treated by CCSD(T), contributes

$$
90.8-26.9=63.9\ \text{kJ/mol},
$$

about 70 % of the CCSD(T) value. This share depends on the Hartree–Fock reference: restricted orbitals for $\mathrm{SiH_3}$ raise its energy, which takes the Hartree–Fock value of $S$ to about 35 kJ/mol and the share to about 60 %. Counting valence electron pairs suggests a reason for the large difference. Each $\mathrm{SiH_3}$ has three bond pairs and one odd electron. $\mathrm{SiH_4}$ has four bond pairs; singlet $\mathrm{SiH_2}$ has two bond pairs and one lone pair. In the disproportionation of part (b), the count changes as

$$
2\times3\ \text{pairs}+2\ \text{odd electrons}
\longrightarrow 4+3=7\ \text{pairs}.
$$

One additional pair is formed. Hartree–Fock theory omits the correlated motion of two opposite-spin electrons in the same orbital, so it should underestimate the heat released, which is $S$. The calculated difference has this sign. The calculation does not separate the new pair's contribution from changes in the other pairs, so the pair count is an interpretation of the 63.9 kJ/mol, not a decomposition of it. It is consistent with the triplet, where the number of pairs stays at six and correlation changes $S_{\mathrm T}$ by only about 1 kJ/mol. The new pair also has a specific source of correlation: letting it mix into the empty silicon p orbital, in a two-configuration calculation with the 6-31G\* basis, lowers singlet $\mathrm{SiH_2}$ by about 47 kJ/mol.

### Part (f)

*With atomic masses rounded to whole numbers, the calculated zero-point energies are 88.2, 60.2 and 33.2 kJ/mol for $\mathrm{SiH_4}$, $\mathrm{SiH_3}$ and singlet $\mathrm{SiH_2}$. How do nuclear motion and temperature affect $S$? Compare the calculated enthalpies with the given data.*

**Answer.** The zero-point contributions to the two dissociations are

$$
60.2-88.2=-28.0\ \text{kJ/mol},\qquad
33.2-60.2=-27.0\ \text{kJ/mol}.
$$

Each is substantial, but their difference contributes only $-28.0-(-27.0)=-1.0$ kJ/mol to $S$. The rounded masses raise each zero-point energy by about 0.4 %, which changes each dissociation enthalpy by only about 0.1 kJ/mol.

For an ideal gas of rigid nonlinear molecules, translation, rotation and the pressure–volume term contribute $\tfrac32RT+\tfrac32RT+RT=4RT$ to the molar enthalpy. A hydrogen atom has no rotation and contributes $\tfrac52RT$. Each dissociation therefore gains

$$
4RT+\tfrac52RT-4RT=\tfrac52RT=6.2\ \text{kJ/mol}
$$

at 298.15 K. This gain is the same in both steps and cancels from $S$. With thermal excitation of the vibrations included, the total vibrational contribution is $-0.9$ kJ/mol, which takes the electronic 90.8 to 89.9 kJ/mol.

The high-temperature limit can be found by counting modes. A classical harmonic vibration has energy $RT$ per mole. The molecules $\mathrm{SiH_4}$, $\mathrm{SiH_3}$ and $\mathrm{SiH_2}$ have 9, 6 and 3 vibrations, so the contribution to $S$ tends to

$$
(2\times6-9-3)RT=0 .
$$

This limit assumes harmonic vibrations and molecules that remain in their electronic ground states.

Relative to the given data, the calculated values differ by

$$
366.3-384\approx-18,\qquad 276.3-288\approx-12\ \text{kJ/mol},
$$

for $D_1$ and $D_2$. Part of the error cancels, and $S$ is about 6 kJ/mol too low. The calculation omits core correlation, relativity, anharmonicity and higher excitations, and its basis is finite. The finite basis is a likely main cause, since it recovers only part of the correlation energy of each pair, but convergence with the basis was not tested, and the tenths of a kJ/mol in part (d) belong to this basis only. The Hartree–Fock frequencies are also unscaled and typically too high: the usual zero-point scale factor of about 0.91 would raise $D_1$ and $D_2$ by about 2 kJ/mol each and leave $S$ almost unchanged.

### Part (g)

*Silane is used to deposit silicon films. Taking the dissociation enthalpy of $\mathrm{H_2}$ as roughly 440 kJ/mol, estimate the enthalpy of $\mathrm{SiH_4\to SiH_2+H_2}$ and show how the stabilization affects it.*

**Answer.** Remove two hydrogen atoms, then combine them:

$$
\Delta H=D_1+D_2-D(\mathrm{H_2})\approx672-440\approx230\ \text{kJ/mol}.
$$

The unstabilized reference of part (b) would give $768-440\approx330$ kJ/mol. The stabilization lowers the reaction enthalpy by the full 96 kJ/mol. Even without it, this route would need less than the 384 kJ/mol that breaks a single Si–H bond in silane, because the H–H bond formed is stronger than that Si–H bond. The stabilization widens the gap from about 60 to about 150 kJ/mol.

Thermal deposition operates far above 298 K, for example at roughly 900 K. There, $\tfrac52RT$ is about $6.2\times900/298\approx19$ kJ/mol, so this term raises each $D$ by about 13 kJ/mol over its room-temperature value but still cancels from $S$. The vibrational terms offset about half of this rise. With the harmonic frequencies of part (f) they lower each $D$ by 6 to 7 kJ/mol between 298 and 900 K, so the net rise is also 6 to 7 kJ/mol, and their contribution to $S$ moves only from $-0.9$ to about $+0.1$ kJ/mol. These are gas-phase enthalpies: a deposition rate also depends on activation barriers, pressure and reactions at the surface.
